\section*{Plasmon satellite intensities from intrinsic and extrinsic losses without interference}

\section{Definitions and conventions}

X-rays ionise a core level in a solid that fills the half-space $z>0$, where $z$ is the depth below a flat surface. The emitters have uniform density $N$, and attenuation of the X-rays is neglected. Electrons are detected at angle $\theta$ to the surface normal. They travel in straight lines, so an electron created at depth $z$ covers a path $s=z/\cos\theta$ inside the solid.

Bulk plasmons, all of energy $\omega_p$, are created in two ways. The sudden appearance of the core hole creates \emph{intrinsic} plasmons, with mean number $b$. The moving electron creates \emph{extrinsic} plasmons, with mean free path $\lambda_p$. All other inelastic processes have mean free path $\lambda_o$ and remove the electron from the satellite series. Define
\begin{equation}
\frac1\lambda=\frac1{\lambda_p}+\frac1{\lambda_o},\qquad
a=\frac{\lambda}{\lambda_p}=\frac{\lambda_o}{\lambda_o+\lambda_p}.
\label{defs}
\end{equation}
Thus $a$ is the probability that the next inelastic event in an unbounded solid creates a plasmon.

The intensity $I_n$ is the area of the line with $n$ bulk plasmons of either origin, centred $n\omega_p$ below the no-loss line in kinetic energy. If each plasmon broadens the line by convolution with a profile of unit area, the areas are unchanged, because the area of a convolution is the product of the areas. Peak heights do change. The factor $K$ contains photon flux, cross-section and analyser response, and is held fixed when angles are compared. This supposes a fixed analysed surface area. If the analyser's field of view makes that area grow as $1/\cos\theta$, the factor $\cos\theta$ in the intensities cancels; the ratios between satellites are unaffected. Algebra is in atomic units.

The result to be derived is
\begin{equation}
I_n=KN\lambda\cos\theta\,e^{-b}\sum_{m=0}^{n}a^{n-m}\frac{b^m}{m!}.
\label{result}
\end{equation}
Intrinsic and extrinsic creation are taken as independent, which neglects the interference between their amplitudes.

\section{The intrinsic distribution}

Both derivations start from the plasmons present when the electron sets out. For one mode of frequency $\omega$, the hole adds a linear force to the oscillator:
\begin{equation}
H=\omega c^\dagger c+g(c+c^\dagger)
=\omega d^\dagger d-\frac{g^2}{\omega},\qquad d=c+\frac g\omega .
\end{equation}
The old vacuum obeys $c|0\rangle=0$, hence $d|0\rangle=(g/\omega)|0\rangle$. Let $C_m$ be its amplitude in the state with $m$ quanta of the new oscillator. Comparing coefficients gives $\sqrt{m+1}\,C_{m+1}=(g/\omega)C_m$, so
\begin{equation}
C_m=C_0\frac{(g/\omega)^m}{\sqrt{m!}},\qquad
|C_m|^2=e^{-g^2/\omega^2}\frac{(g^2/\omega^2)^m}{m!},
\end{equation}
where normalisation fixed $|C_0|^2$. This is a Poisson distribution with mean $g^2/\omega^2$ and generating function $\sum_m|C_m|^2x^m=e^{(x-1)g^2/\omega^2}$. For independent modes the generating functions multiply and the exponents add. The total number is therefore also Poisson distributed:
\begin{equation}
p_m=e^{-b}\frac{b^m}{m!},\qquad b=\sum_{\mathbf q}\frac{g_q^2}{\omega_q^2}.
\label{intrinsic}
\end{equation}

\section{First derivation: count at each depth, then integrate}

Divide the path $s$ into $M$ short pieces. In each, a plasmon is created with probability $s/(M\lambda_p)$, independently of the others. The generating function of the extrinsic number is
\begin{equation}
\left[1+\frac{(x-1)s}{M\lambda_p}\right]^M\longrightarrow e^{(x-1)s/\lambda_p}
\qquad(M\to\infty),
\end{equation}
a Poisson distribution with mean $s/\lambda_p$. Multiplying by the intrinsic generating function $e^{(x-1)b}$ shows that the total number at fixed depth is Poisson distributed with mean $b+s/\lambda_p$. The probability of avoiding all other losses is $e^{-s/\lambda_o}$. With $dz=\cos\theta\,ds$,
\begin{equation}
I_n=KN\cos\theta\int_0^\infty ds\,e^{-s/\lambda_o}
e^{-b-s/\lambda_p}\frac{(b+s/\lambda_p)^n}{n!}.
\label{depth}
\end{equation}

Put $u=b+s/\lambda_p$, so that $ds=\lambda_p\,du$. The exponentials combine to $e^{-b-s/\lambda}$, and $s/\lambda=(u-b)/a$. Hence
\begin{align}
I_n&=KN\cos\theta\,\lambda_p\,e^{-b+b/a}\int_b^\infty du\,e^{-u/a}\frac{u^n}{n!}\nonumber\\
&=KN\lambda\cos\theta\,e^{-b}\,a^n e^{b/a}\,\frac{\Gamma(n+1,b/a)}{n!}.
\label{gamma}
\end{align}
The second line used $t=u/a$, which produces $a^{n+1}$, and $\lambda_pa=\lambda$. Here $\Gamma(n+1,y)=\int_y^\infty t^ne^{-t}dt$. Integration by parts gives
\begin{equation}
\frac{\Gamma(n+1,y)}{n!}=\frac{y^ne^{-y}}{n!}+\frac{\Gamma(n,y)}{(n-1)!},
\qquad \Gamma(1,y)=e^{-y},
\end{equation}
and repetition gives $\Gamma(n+1,y)/n!=e^{-y}\sum_{m=0}^n y^m/m!$. With $y=b/a$ the factors $e^{\pm b/a}$ cancel and $a^n(b/a)^m=a^{n-m}b^m$, which is Eq.~(\ref{result}).

The extrinsic number is Poisson distributed at a given depth, but its sum over depths is geometric. For $b=0$, Eq.~(\ref{result}) gives $I_n\propto a^n$.

\section{Second derivation: balance the whole path}

Let $P_n(s)$ be the probability that, after path $s$, the electron has suffered no other loss and $n$ plasmons exist. Electrons enter level $n$ from level $n-1$ and leave it by either kind of loss:
\begin{equation}
\frac{dP_n}{ds}=\frac{P_{n-1}}{\lambda_p}-\frac{P_n}{\lambda_p}-\frac{P_n}{\lambda_o},
\qquad P_n(0)=p_n,\quad P_{-1}=0.
\label{rate}
\end{equation}
Uniform emission weights all paths equally, so only $Y_n=\int_0^\infty P_n\,ds$ is needed, and $I_n=KN\cos\theta\,Y_n$. Integrate Eq.~(\ref{rate}) over the path. Since $P_n(\infty)=0$, the left side becomes $-p_n$:
\begin{equation}
-p_n=\frac{Y_{n-1}}{\lambda_p}-\frac{Y_n}{\lambda}
\quad\Longrightarrow\quad
Y_n=aY_{n-1}+\lambda p_n .
\label{recursion}
\end{equation}
Starting from $Y_0=\lambda p_0$, repeated substitution gives $Y_n=\lambda\sum_{m=0}^na^{n-m}p_m$. Inserting the Poisson $p_m$ reproduces Eq.~(\ref{result}). The distribution at a given depth was never needed.

\section{Limits, sum and inversion}

Write $r_n=I_n/I_0$. Then
\begin{equation}
r_1=a+b,\qquad r_2=a^2+ab+\tfrac12b^2,\qquad r_n=ar_{n-1}+\frac{b^n}{n!}.
\end{equation}
For $a\to0$ the series is purely intrinsic, $r_n=b^n/n!$. For $a>0$ and large $n$, the sum approaches an exponential series and $r_n\to a^ne^{b/a}$. Successive satellites then fall by the factor $a$, while intrinsic creation survives as the constant factor $e^{b/a}$.

For $a<1$, summing the recursion over $n$ gives $\sum_nr_n=a\sum_nr_n+e^b$, so $\sum_nr_n=e^b/(1-a)$. Since $1-a=\lambda/\lambda_o$,
\begin{equation}
\sum_{n=0}^\infty I_n=KN\lambda\cos\theta\,\frac{1}{1-a}=KN\lambda_o\cos\theta .
\end{equation}
Plasmon creation moves intensity along the series without removing it. If $\lambda_o\to\infty$, then $a\to1$: each $I_n$ stays finite but the total diverges, because electrons from any depth eventually emerge. The constant-rate model has then failed, since an electron cannot lose energy without limit.

Two measured ratios determine both parameters. Subtracting $r_1^2=a^2+2ab+b^2$ from $2r_2=2a^2+2ab+b^2$ leaves $a^2$, so
\begin{equation}
a=\sqrt{2r_2-r_1^2},\qquad b=r_1-a .
\label{invert}
\end{equation}

\section{Example: P 2p emission from InP}

Eight valence electrons per formula unit support the bulk plasmon of InP. Take a lattice parameter of roughly $5.9$ \AA, with four formula units per cubic cell. The valence density is $n_v=0.02309$, giving $k_F=(3\pi^2n_v)^{1/3}=0.881$ and $\omega_p=\sqrt{4\pi n_v}=0.5386$, or $14.66$ eV. A laboratory aluminium source gives P 2p electrons a kinetic energy of about $1350$ eV. The rounded value $1400$ eV is used here, hence speed $v=10.14$; at $1350$ eV and the same $\lambda_o$, the first three ratios below would be higher by $0.006$ to $0.010$. A rough $\lambda_o=90$ \AA\ is assumed.

The coupling follows from the energy gained by screening a static unit charge. If the plasmons supply all the screening, then in a volume $V$
\begin{equation}
\sum_{\mathbf q}\frac{g_q^2}{\omega_p}=\frac12\sum_{\mathbf q}\frac{4\pi}{Vq^2}
\quad\Longrightarrow\quad g_q^2=\frac{2\pi\omega_p}{Vq^2},
\end{equation}
matched mode by mode. The plasmon is taken as dispersionless up to $q_c$, where it meets the electron--hole continuum: $\omega_p=k_Fq_c+q_c^2/2$, so $q_c=0.480$. Replacing the sum in Eq.~(\ref{intrinsic}) by an integral,
\begin{equation}
b=\int_0^{q_c}\frac{4\pi q^2dq}{(2\pi)^3}\,\frac{2\pi}{q^2\omega_p}
=\frac{q_c}{\pi\omega_p}=0.284 .
\end{equation}
For the electron, the golden rule without recoil gives
\begin{equation}
\frac1{\lambda_p}=\frac{2\pi}{v}\sum_{\mathbf q}g_q^2\,\delta(\omega_p-\mathbf q\cdot\mathbf v)
=\frac{\omega_p}{v^2}\int_{\omega_p/v}^{q_c}\frac{dq}{q}
=\frac{\omega_p}{v^2}\ln\frac{q_cv}{\omega_p},
\end{equation}
where the angular integral of the delta function supplied $1/(qv)$ and the lower limit. This is $\lambda_p=45.9$ \AA. Then $1/\lambda=1/45.9+1/90$ gives $\lambda=30.4$ \AA\ and $a=0.662$. The ratios are
\begin{align}
r_1&=0.662+0.284=0.946,\nonumber\\
r_2&=0.439+0.188+0.040=0.667,\nonumber\\
r_3&=0.662\times0.667+0.004=0.446 .
\end{align}
In this model intrinsic creation supplies $b/(a+b)=30\%$ of the first satellite. By the fourth, $r_4/r_3=0.663$ is already close to $a$.

At normal emission the no-loss line is as intense as loss-free emission from a layer of thickness $\lambda e^{-b}=22.9$ \AA\ ($2.29$ nm), although its electrons come from a mean depth $\lambda$. Using $\lambda$ instead, with $K$ known absolutely, would give $0.753$ of the true emitter density. The no-loss line holds $(1-a)e^{-b}=25\%$ of the whole series.

\section{What each derivation assumes}

Both derivations assume straight paths, independent creation, and values of $b$ and $\lambda_p$ that hold right up to the surface. They differ in what else can be relaxed.

\subsection{Depth weighting}

The first derivation uses Poisson extrinsic counts at each path length, with which any intrinsic distribution can be convolved, and accepts any weighting of depths. For emitters confined to a film of thickness $D$, at normal emission, the extrinsic integral stops at $D$:
\begin{equation}
\int_0^De^{-s/\lambda}\frac{(s/\lambda_p)^k}{k!}ds=\lambda a^kG_k,\quad
G_k=1-e^{-D/\lambda}\sum_{j=0}^k\frac{(D/\lambda)^j}{j!}.
\end{equation}
For $D=100$ \AA, $G_0=0.963$ and $G_1=0.840$, so $r_1=aG_1/G_0+b=0.862$. Likewise $r_2=0.495$ and $r_3=0.236$. With $a$ and $b$ fixed, the third ratio is $47\%$ below its half-space value, although the film is more than three times as thick as $\lambda$. Higher satellites draw on longer paths. Here the second derivation also needs $P_n(D)$, which does not vanish, so the distribution at depth $D$ must be found first.

\subsection{Rates that change after a loss}

The second derivation accepts any initial distribution $p_n$ and rates that depend on $n$. Equation~(\ref{recursion}) becomes
\begin{equation}
Y_n=\lambda_n\left(\frac{Y_{n-1}}{\lambda_{p,n-1}}+p_n\right).
\end{equation}
Evaluating $\lambda_p$ at the energy left after $n$ plasmons, and scaling $\lambda_o$ in proportion to that energy, gives $r_{1,2,3}=0.938,\,0.655,\,0.433$. The changes are $-1$ to $-3\%$, since slower electrons have shorter $\lambda_n$. The simple Poisson step of the first derivation is lost when the creation rate depends on $n$.

\subsection{Interference}

The hole and the electron have opposite charges and drive the same oscillators. Relative to the oscillator displaced by the hole, the classical amplitude starts at $d(0)=g_q/\omega_p$ and obeys
\begin{equation}
\dot d=-i\omega_pd+ig_qe^{-i\mathbf q\cdot\mathbf vt}\qquad(0<t<T=s/v).
\end{equation}
Multiplying by $e^{i\omega_pt}$ and integrating,
\begin{equation}
|d(T)|^2=g_q^2\left|\frac1{\omega_p}+iJ\right|^2
=g_q^2\left[\frac1{\omega_p^2}+|J|^2-\frac{2}{\omega_p}\,\mathrm{Im}\,J\right],
\end{equation}
with $J=\int_0^Te^{i(\omega_p-\mathbf q\cdot\mathbf v)t}dt$. Summed over modes, the first term is $b$. The second tends to $s/\lambda_p$ plus a small constant on long paths. The third is the interference. The angular average of $\mathrm{Im}\,J$ is $\int_0^T\sin(\omega_pt)\,\sin(qvt)/(qvt)\,dt$, and $\sum_{\mathbf q}g_q^2\to(\omega_p/\pi)\int_0^{q_c}dq$, so
\begin{equation}
c(s)=-\frac{2}{\pi v}\int_0^{s/v}\frac{\sin\omega_pt}{t}\,\mathrm{Si}(q_cvt)\,dt,
\qquad \mathrm{Si}(y)=\int_0^y\frac{\sin w}{w}dw .
\end{equation}
On long paths with $q_cv\gg\omega_p$ this tends to $-\pi/(2v)=-0.155$; the finite cutoff gives $-0.148$, about half of $b$ in magnitude.

A prescribed force leaves each oscillator in a coherent state, so the number remains Poisson distributed at each $s$. Equation~(\ref{depth}) therefore survives with the new mean. Numerical integration over the path gives $r_{1,2,3}=0.830,\,0.555,\,0.366$, which are $12$, $17$ and $18\%$ below the independent values. Without the third term $r_1$ would be $0.928$, so most of its fall comes from interference. The second derivation fails because the creation rate now depends on the path already covered.

Equation~(\ref{invert}) applied to the ratios with interference returns $a=0.649$ and $b=0.181$. Thus $a$ is almost preserved, while the apparent $b$ is $36\%$ below the intrinsic mean. The recursion with these apparent values predicts $r_3=0.361$, within $2\%$ of $0.366$. In this example a good fit to three satellites is weak evidence that interference is absent.

\subsection{Elastic scattering and surface modes}

Elastic scattering changes the weighting of paths. For isotropic emission, reciprocity sets this weight equal to the probability that an electron entering from the detector direction is still inside after path $s$. Random trajectories with isotropic scattering and a rough transport mean free path of $100$ \AA, at normal emission, give $r_{1,2,3}=0.920,\,0.626,\,0.403$, up to $10\%$ below the straight-line values. The no-loss intensity falls by $4\%$.

An electron crossing the surface at normal incidence can also create surface plasmons of energy $\omega_s=\omega_p/\sqrt2$, here $10.4$ eV. For surface wavevector $Q$ and surface area $A$, the image energy $-1/(4|z|)$ fixes the squared coupling as $\pi\omega_se^{-2Q|z|}/(QA)$. The mean number is
\begin{equation}
\int_0^\infty\frac{Q\,dQ}{2\pi}\,\frac{\pi\omega_s}{Q}
\left(\frac{2Qv}{\omega_s^2+Q^2v^2}\right)^2=\frac{\pi}{2v}=0.155 .
\end{equation}
The squared factor comes from a path that is unlimited on both sides of the surface, whereas many emitters lie at depths comparable with $v/\omega_s$, about $14$ \AA. If the same mean is nevertheless used for every depth, and these events are independent of bulk creation and resolved from the series, every $I_n$ is multiplied by $e^{-0.155}$, a fall of $14\%$, and the ratios do not change. This mean also has no cutoff in $Q$ and omits the coupling of the hole to the surface modes. Cutting at $q_c$ lowers it to $0.140$. Including as well the finite starting depth and the hole makes $I_0$ fall by $12\%$ and lowers the first three ratios by about $1\%$.

Bulk creation is itself weaker near the surface. If the potentials of the bulk modes vanish there, varying with depth as $\sin pz$, the same coupling and cutoff without interference give $r_{1,2,3}=0.813,\,0.566,\,0.381$ at normal emission, about $15\%$ below the simple values. With interference as well, the ratios are $0.749,\,0.495,\,0.326$.

\subsection{The model beside real InP}

The real bulk plasmon of InP lies at roughly $15$ eV, close to the model value. An average valence gap of roughly $5$ eV would raise the model energy to $(14.66^2+5^2)^{1/2}=15.5$ eV. The mean $b$ is less secure. With $\lambda_o$ held fixed, using this higher energy $\omega$, squared coupling $2\pi\omega_p^2/(V\omega q^2)$ and a recomputed cutoff gives $b=0.252$ and $r_1=0.901$. Without the gap, the alternative cutoff $\omega_p/k_F$ gives $b=0.361$ and $r_1=1.046$. Keeping the original cutoff but adding the dispersion $\omega_q=\omega_p+3k_F^2q^2/(10\omega_p)$, with squared coupling $2\pi\omega_p^2/(V\omega_qq^2)$, gives $b=0.241$ and $r_1=0.894$. These choices move the first ratio by $+11\%$ or $-5\%$. The shift found with dispersion comes mostly from keeping the original cutoff: a cutoff of $0.585$, where the dispersed plasmon meets the continuum, gives $b=0.274$ and $r_1=0.944$. Among such single-pole models the choice of cutoff can thus matter about as much as interference. The plasmon pole of the Lindhard dielectric function fixes dispersion, weight and cutoff ($0.663$) together and gives $b=0.274$ and $r_1=0.946$, close to the simple values. Its energy runs up to about $22$ eV, so the satellites are then no longer centred exactly at $n\omega_p$.

In a real spectrum the satellites overlap, and other losses form a background beneath them. The broad In 4s line lies less than $10$ eV above P 2p in kinetic energy, so its own plasmon satellites overlap the P 2p series and must be fitted with it. The P 2s line lies roughly $60$ eV below P 2p in kinetic energy, near the fourth satellite at $4\omega_p=58.6$ eV. At most the first three satellites are therefore useful for Eq.~(\ref{result}), provided that the layer is much thicker than the paths they sample.
